# Scharfetter-Gummel currents and the equilibrium zero on coarse meshes: a numerical check

```python
# Result under test: the Scharfetter-Gummel current on a mesh edge,
#   Jn = (q Dn/h) [n2 B(delta) - n1 B(-delta)],
#   Jp = (q Dp/h) [p1 B(delta) - p2 B(-delta)],  B(x) = x/(exp(x)-1),
# vanishes for Boltzmann densities on any mesh, however coarse.
# u = potential / thermal voltage; delta = u2 - u1; h = edge length;
# n, p = electron, hole density; D = mobility * thermal voltage.
# Lengths are in cm, densities in cm^-3, currents in A/cm^2.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
T = 300.0
VT = const.k * T / q
EPS = np.finfo(float).eps
eps_r = 11.7                      # rough value for silicon
permittivity = eps_r * const.epsilon_0 / 100.0   # F/cm
ni = 1e10                         # rough intrinsic density
NA, ND = 1e16, 1e17
mu_n, mu_p = 800.0, 300.0         # rough mobilities, cm^2/Vs
Dn, Dp = mu_n * VT, mu_p * VT
length = 1800e-7
L2 = permittivity * VT / (q * ni)


def bernoulli(x):
    """x/(exp(x)-1) without cancellation or overflow."""
    x = np.asarray(x, dtype=float)
    a = np.abs(x)
    a_safe = np.where(a == 0, 1.0, a)
    at_minus_a = a_safe / (-np.expm1(-a_safe))
    value = np.where(x > 0, at_minus_a * np.exp(-a_safe), at_minus_a)
    return np.where(a == 0, 1.0, value)


def electron_current(n1, n2, delta, h):
    return q * Dn / h * (n2 * bernoulli(delta) - n1 * bernoulli(-delta))


def hole_current(p1, p2, delta, h):
    return q * Dp / h * (p1 * bernoulli(delta) - p2 * bernoulli(-delta))


# Bernoulli function against its definition in 60-digit arithmetic
mp.mp.dps = 60


def bernoulli_mp(x):
    x = mp.mpf(float(x))
    return x / (mp.exp(x) - 1)


magnitudes = np.concatenate([np.logspace(-20, 2.8, 150), [700.0]])
worst_b = 0.0
for x in np.concatenate([magnitudes, -magnitudes]):
    ref = bernoulli_mp(x)
    worst_b = max(worst_b, float(abs(mp.mpf(float(bernoulli(x))) / ref - 1)))
assert worst_b < 8 * EPS
assert bernoulli(0.0) == 1.0 and bernoulli(1e-300) == 1.0
assert bernoulli(800.0) == 0.0 and bernoulli(-800.0) == 800.0
print(f"Bernoulli worst sampled relative error: {worst_b:.1e}")
for x in (1e-15, 1e-12, 1e-8, 1e-4, 1.0):
    ref = bernoulli_mp(x)
    naive_err = float(abs(mp.mpf(float(x / (np.exp(x) - 1))) / ref - 1))
    safe_err = float(abs(mp.mpf(float(bernoulli(x))) / ref - 1))
    print(f"x={x:.0e}: rel. error naive {naive_err:.1e}, safe {safe_err:.1e}")
    if x == 1e-15:
        assert naive_err > 0.05

# Edge formulas against direct integration of the transport equations
worst_ode = 0.0
for delta in (-8.0, -0.5, 0.0, 1e-6, 3.0, 8.0):
    left, right = 1.0, 2.5
    jn = float(electron_current(left, right, delta, 1.0)) / (q * Dn)
    jp = float(hole_current(left, right, delta, 1.0)) / (q * Dp)
    for rhs in (lambda s, y: jn + y * delta, lambda s, y: -jp - y * delta):
        sol = solve_ivp(rhs, (0, 1), [left], method="DOP853",
                        rtol=1e-11, atol=1e-13)
        worst_ode = max(worst_ode, abs(sol.y[0, -1] / right - 1))
assert worst_ode < 1e-6
print(f"Edge ODE end-density relative error: {worst_ode:.1e}")
# Ohmic limit: equal densities, large potential step
ohmic = q * mu_n * ND * (-12.0 * VT / 200e-7)
assert abs(electron_current(ND, ND, 12.0, 200e-7) / ohmic - 1) < 1e-13

# Arbitrary potentials on an irregular mesh: no Poisson solution needed
rng = np.random.default_rng(4)
u_random = rng.uniform(-25, 25, 400)
h_random = rng.uniform(1e-7, 1e-4, 399)
d_random = np.diff(u_random)
n_random, p_random = ni * np.exp(u_random), ni * np.exp(-u_random)
one_way_n = q * Dn / h_random * n_random[:-1] * bernoulli(-d_random)
one_way_p = q * Dp / h_random * p_random[:-1] * bernoulli(d_random)
res_n = np.abs(electron_current(n_random[:-1], n_random[1:],
                                d_random, h_random)) / one_way_n
res_p = np.abs(hole_current(p_random[:-1], p_random[1:],
                            d_random, h_random)) / one_way_p
assert np.all(res_n < (np.abs(d_random) + 10) * EPS)
assert np.all(res_p < (np.abs(d_random) + 10) * EPS)
print(f"Random mesh, |J|/one-way: n {res_n.max():.1e}, p {res_p.max():.1e}")

# A quasi-Fermi difference too small for the density-difference form
u1, u2, df = 12.0, 16.125, 1e-17
step = u2 - u1
ref = (mp.exp(mp.mpf(u2) - mp.mpf(df)) * bernoulli_mp(step)
       - mp.exp(mp.mpf(u1)) * bernoulli_mp(-step))
safe = float(np.exp(u1) * bernoulli(-step) * np.expm1(-df))
plain = float(np.exp(u2 - df) * bernoulli(step)
              - np.exp(u1) * bernoulli(-step))
assert abs(safe / float(ref) - 1) < 1e-13
assert abs(plain / float(ref) - 1) > 0.5
print(f"Tiny drive {df:.0e} VT, scaled flux: reference {float(ref):.4e}")
print(f"  expm1 form {safe:.4e}, density difference {plain:.4e}")


def equilibrium_potential(edges):
    """Finite-volume Poisson solution; dopant step at an edge midpoint."""
    x = np.linspace(0, length, edges + 1)
    h = length / edges
    ratio = np.where(x < length / 2, -NA, ND) / ni
    u = np.arcsinh(ratio / 2)
    c = L2 / h**2
    for _ in range(300):
        residual = (c * (u[2:] - 2 * u[1:-1] + u[:-2])
                    - 2 * np.sinh(u[1:-1]) + ratio[1:-1])
        band = np.zeros((3, edges - 1))
        band[0, 1:] = c
        band[1] = -2 * c - 2 * np.cosh(u[1:-1])
        band[2, :-1] = c
        du = solve_banded((1, 1), band, -residual)
        size = np.max(np.abs(du))
        if size < 1e-8:
            u[1:-1] += du
            return x, h, u
        u[1:-1] += du * np.log1p(size) / size
    raise AssertionError("Poisson iteration did not converge")


def continuity_density(w_right, w_left, n_first, n_last):
    """Uniform flux w_right*n[i+1] - w_left*n[i], with fixed end densities."""
    m = len(w_right) - 1
    matrix = np.zeros((m, m))
    rhs = np.zeros(m)
    for k in range(m):
        matrix[k, k] = -w_left[k + 1] - w_right[k]
        if k > 0:
            matrix[k, k - 1] = w_left[k]
        if k < m - 1:
            matrix[k, k + 1] = w_right[k + 1]
    rhs[0] -= w_left[0] * n_first
    rhs[-1] -= w_right[-1] * n_last
    return np.concatenate([[n_first], np.linalg.solve(matrix, rhs), [n_last]])


lambda_A = np.sqrt(permittivity * VT / (q * NA))
lambda_D = np.sqrt(permittivity * VT / (q * ND))
print(f"T={T:.0f} K, VT={VT*1e3:.3f} mV, eps_r={eps_r}, ni={ni:.0e} cm^-3")
print(f"NA={NA:.0e}, ND={ND:.0e} cm^-3, length={length*1e7:.0f} nm")
print(f"Mobility: n {mu_n:.0f}, p {mu_p:.0f} cm2/Vs")
print(f"Debye length: p side {lambda_A*1e7:.1f}, n side {lambda_D*1e7:.1f} nm")

meshes = [9 * 3**k for k in range(6)]
solutions = {m: equilibrium_potential(m) for m in meshes}
x, h, u = solutions[9]
delta = np.diff(u)
n_boltz, p_boltz = ni * np.exp(u), ni * np.exp(-u)

# Continuity solve: only contact densities from charge neutrality are given
p_left = NA / 2 + np.sqrt(NA**2 / 4 + ni**2)
n_left = ni**2 / p_left
n_right = ND / 2 + np.sqrt(ND**2 / 4 + ni**2)
n_sg = continuity_density(bernoulli(delta), bernoulli(-delta), n_left, n_right)
n_central = continuity_density(1 - delta / 2, 1 + delta / 2, n_left, n_right)
density_error = np.max(np.abs(n_sg / n_boltz - 1))
j_sg = electron_current(n_sg[:-1], n_sg[1:], delta, h)
j_central = q * Dn / h * (n_central[1:] * (1 - delta / 2)
                         - n_central[:-1] * (1 + delta / 2))
sg_scale = q * Dn / h * n_boltz[:-1] * bernoulli(-delta)
assert density_error < 1e-10
assert np.max(np.abs(j_sg) / sg_scale) < 1e-10
assert n_central.min() < 0 and abs(j_central[0]) > 1.0
print("Coarse mesh: x nm, psi V, n(SG), n(central) cm^-3")
for row in zip(x * 1e7, u * VT, n_sg, n_central):
    print("  {:5.0f} {:8.4f} {:11.3e} {:11.3e}".format(*row))
print(f"SG density vs Boltzmann, max rel. error: {density_error:.1e}")
print(f"Solved current: SG max {np.max(np.abs(j_sg)):.1e} A/cm2")
print(f"Solved current: central {j_central[0]:.3e} A/cm2")

# Holes on the same mesh
jp_rel = np.abs(hole_current(p_boltz[:-1], p_boltz[1:], delta, h)) / (
    q * Dp / h * p_boltz[:-1] * bernoulli(delta))
assert np.all(jp_rel < (np.abs(delta) + 10) * EPS)

# False central-difference current against its closed form
central_direct = q * Dn / h * (np.diff(n_boltz)
                               - delta * (n_boltz[1:] + n_boltz[:-1]) / 2)
central_formula = q * Dn / h * (n_boltz[1:] + n_boltz[:-1]) * (
    np.tanh(delta / 2) - delta / 2)
assert np.allclose(central_direct, central_formula, rtol=1e-9,
                   atol=1e-9 * np.max(np.abs(central_direct)))

# Non-zero current at frozen potential against quadrature
injection = 0.3
n_raised = n_left * np.exp(injection / VT)
n_driven = continuity_density(bernoulli(delta), bernoulli(-delta),
                              n_raised, n_right)
j_driven = electron_current(n_driven[:-1], n_driven[1:], delta, h)
integral = h * sum(quad(lambda s: np.exp(-(u[i] + s * delta[i])), 0, 1,
                        epsabs=0, epsrel=1e-11)[0] for i in range(9))
j_quad = q * Dn * (n_right * np.exp(-u[-1])
                   - n_raised * np.exp(-u[0])) / integral
assert abs(j_driven[0] / j_quad - 1) < 1e-8
assert np.max(np.abs(j_driven / j_quad - 1)) < 1e-4
print(f"Frozen potential, left density raised by exp({injection} V/VT):")
print(f"  J: SG {j_driven[0]:.6e}, quadrature {j_quad:.6e} A/cm2")

# Junction field from the first integral of Poisson's equation
uL, uR = u[0], u[-1]
cL, cR = -NA / ni, ND / ni
u_junction = (2 * np.cosh(uR) - 2 * np.cosh(uL) + cL * uL - cR * uR) / (cL - cR)
slope = np.sqrt(2 / L2 * (2 * np.cosh(u_junction) - 2 * np.cosh(uL)
                          - cL * (u_junction - uL)))
field_exact = slope * VT
u_finest = solutions[meshes[-1]][2]
print("Mesh: h nm | max delta | SG |J| | central |J| A/cm2")
print("      | psi error at shared nodes mV | junction field MV/cm")
psi_errors = []
for m in meshes:
    _, hm, um = solutions[m]
    dm, nm = np.diff(um), ni * np.exp(um)
    jm = electron_current(nm[:-1], nm[1:], dm, hm)
    scale = q * Dn / hm * nm[:-1] * bernoulli(-dm)
    assert np.all(np.abs(jm) / scale < (np.abs(dm) + 10) * EPS)
    false = np.max(np.abs(q * Dn / hm * (np.diff(nm)
                                         - dm * (nm[1:] + nm[:-1]) / 2)))
    err = np.max(np.abs(um[::m // 9] - u_finest[::meshes[-1] // 9])) * VT
    field = dm[m // 2] * VT / hm
    psi_errors.append(err)
    err_text = "ref" if m == meshes[-1] else f"{err*1e3:.3f}"
    print(f"  {hm*1e7:7.3f} | {dm.max():7.3f} | {np.max(np.abs(jm)):.1e}"
          f" | {false:.2e} | {err_text} | {field/1e6:.5f}")
assert np.all(np.diff(psi_errors) < 0) and psi_errors[-2] < 1e-3
assert abs(field / field_exact - 1) < 2e-3
print(f"Junction field, first integral: {field_exact/1e6:.5f} MV/cm")

# Neglected effect: degeneracy, by the Fermi-Dirac integral, on the junction
# edge only, with the full donor density assumed at its right-hand node
mass_ratio = 1.08                 # rough density-of-states mass
Nc = 2 * (2 * np.pi * mass_ratio * const.m_e * const.k * T
          / const.h**2)**1.5 * 1e-6


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda s: s * s / (1 + np.exp(s * s - eta)), 0, 12,
        epsabs=0, epsrel=1e-11, limit=200)[0]


eta_n = brentq(lambda e: Nc * fermi_half(e) / ND - 1, -12, 0, xtol=1e-13)
eta_p = eta_n - delta[4]
n1_fd, n2_fd = Nc * fermi_half(eta_p), Nc * fermi_half(eta_n)
fd_false = electron_current(n1_fd, n2_fd, delta[4], h) / (
    q * Dn / h * n1_fd * bernoulli(-delta[4]))
assert abs(fd_false) > 1e-5
print(f"Nc={Nc:.2e} cm^-3; degeneracy: false J/one-way {fd_false:.2e}")

# Neglected effect: band-edge shift, classical Debye-Hueckel estimate on the
# junction edge only. The screening length uses the doping, even at depleted
# nodes. With local carrier densities the shift would also vary on the n side,
# where the false current would be far larger.
shift_p = q / (8 * np.pi * permittivity * lambda_A)
shift_n = q / (8 * np.pi * permittivity * lambda_D)
shift = np.where(x < length / 2, shift_p, shift_n) / VT
n_shift = ni * np.exp(u + shift)
one_way = q * Dn / h * n_shift[4] * bernoulli(-delta[4])
j_shift = electron_current(n_shift[4], n_shift[5], delta[4], h)
d_cured = delta[4] + shift[5] - shift[4]
j_cured = electron_current(n_shift[4], n_shift[5], d_cured, h)
assert abs(j_shift / one_way) > 0.01 and abs(j_cured / one_way) < 1e-13
print(f"Band-edge shift: p side {shift_p*1e3:.2f}, n side {shift_n*1e3:.2f} meV")
print(f"  junction edge false J {j_shift:.2e} A/cm2, J/one-way {j_shift/one_way:.3f}")
print(f"  with shift in delta: J/one-way {j_cured/one_way:.1e}")

# Other neglected effects, from rough material values. The gap is held fixed
# on heating; its narrowing would lower the hot built-in potential further.
donor_depth = 0.045
a_ion = 2 * np.exp(donor_depth / VT) / Nc
ionized = (np.sqrt(1 + 4 * a_ion * ND) - 1) / (2 * a_ion * ND)
print(f"Donor depth {donor_depth*1e3:.0f} meV: ionized fraction {ionized:.3f},"
      f" psi shift {VT*np.log(ionized)*1e3:.2f} mV")
breakdown_field, saturation_speed = 4e5, 1e7
print(f"Field/breakdown field ({breakdown_field/1e6:.1f} MV/cm):"
      f" {field_exact/breakdown_field:.3f}")
print(f"mobility*field {mu_n*field_exact:.2e} cm/s;"
      f" saturation {saturation_speed:.0e} cm/s")
T_hot, gap = 400.0, 1.12
VT_hot = const.k * T_hot / q
ni_hot = ni * (T_hot / T)**1.5 * np.exp(gap / 2 * (1 / VT - 1 / VT_hot))
built_in = (uR - uL) * VT
built_in_hot = VT_hot * (np.arcsinh(ND / (2 * ni_hot))
                         + np.arcsinh(NA / (2 * ni_hot)))
print(f"Built-in potential: {built_in:.4f} V at {T:.0f} K,"
      f" {built_in_hot:.3f} V at {T_hot:.0f} K")
print("every check passed")
```

It prints:

```
Bernoulli worst sampled relative error: 1.9e-16
x=1e-15: rel. error naive 9.9e-02, safe 1.7e-16
x=1e-12: rel. error naive 8.9e-05, safe 6.7e-17
x=1e-08: rel. error naive 1.1e-08, safe 2.2e-17
x=1e-04: rel. error naive 4.3e-13, safe 3.6e-17
x=1e+00: rel. error naive 5.2e-17, safe 5.2e-17
Edge ODE end-density relative error: 1.2e-09
Random mesh, |J|/one-way: n 3.8e-15, p 3.8e-15
Tiny drive 1e-17 VT, scaled flux: reference -6.8239e-12
  expm1 form -6.8239e-12, density difference 0.0000e+00
T=300 K, VT=25.852 mV, eps_r=11.7, ni=1e+10 cm^-3
NA=1e+16, ND=1e+17 cm^-3, length=1800 nm
Mobility: n 800, p 300 cm2/Vs
Debye length: p side 40.9, n side 12.9 nm
Coarse mesh: x nm, psi V, n(SG), n(central) cm^-3
      0  -0.3572   1.000e+04   1.000e+04
    200  -0.3572   1.000e+04   4.110e+15
    400  -0.3570   1.005e+04   8.252e+15
    600  -0.3535   1.151e+04   1.385e+16
    800  -0.2690   3.025e+05  -6.399e+16
   1000   0.4137   8.901e+16   7.414e+16
   1200   0.4167   9.995e+16   8.763e+16
   1400   0.4167   1.000e+17   9.178e+16
   1600   0.4167   1.000e+17   9.589e+16
   1800   0.4167   1.000e+17   1.000e+17
SG density vs Boltzmann, max rel. error: 3.9e-15
Solved current: SG max 5.3e-12 A/cm2
Solved current: central 6.809e+02 A/cm2
Frozen potential, left density raised by exp(0.3 V/VT):
  J: SG -5.701703e-05, quadrature -5.701703e-05 A/cm2
Mesh: h nm | max delta | SG |J| | central |J| A/cm2
      | psi error at shared nodes mV | junction field MV/cm
  200.000 |  26.408 | 2.7e-12 | 1.80e+05 | 220.797 | 0.03413
   66.667 |  10.990 | 8.0e-12 | 1.35e+05 | 47.576 | 0.04262
   22.222 |   3.865 | 2.4e-11 | 2.39e+04 | 4.402 | 0.04496
    7.407 |   1.297 | 1.4e-10 | 3.26e+03 | 0.473 | 0.04527
    2.469 |   0.433 | 4.3e-10 | 3.64e+02 | 0.047 | 0.04531
    0.823 |   0.144 | 1.9e-09 | 4.07e+01 | ref | 0.04532
Junction field, first integral: 0.04532 MV/cm
Nc=2.82e+19 cm^-3; degeneracy: false J/one-way -1.25e-03
Band-edge shift: p side 1.51, n side 4.76 meV
  junction edge false J 1.88e-07 A/cm2, J/one-way 0.134
  with shift in delta: J/one-way -3.3e-15
Donor depth 45 meV: ionized fraction 0.962, psi shift -0.99 mV
Field/breakdown field (0.4 MV/cm): 0.113
mobility*field 3.63e+07 cm/s; saturation 1e+07 cm/s
Built-in potential: 0.7738 V at 300 K, 0.629 V at 400 K
every check passed
```
